\section*{The Dingle factor and the quantum scattering time from magnetoresistance oscillations}

A calculation of the density of states of a two-dimensional electron gas in a magnetic field needs a width for the Landau levels, and one must decide which scattering time sets it. The mobility supplies one candidate, the decay of the magnetoresistance oscillations with falling field another. In the example treated below the two times differ by a factor of about seven. At 2 T the first candidate would leave about two thirds of the ideal first harmonic of the density of states, the second about 6\%. The second is the right one, and a suitable plot of the oscillation amplitude against inverse field yields it.

Consider electrons of mass $m$ and charge $-e$, $e>0$, with a parabolic band and two unresolved spin directions. In a perpendicular field $B$ the levels are $E_n=\hbar\omega_c(n+\tfrac12)$, $n=0,1,2,\dots$, with $\omega_c=eB/m$. Let $1/\tau_q$ be the total rate at which weak elastic scattering removes an electron from its state, whatever the angle of deflection. The probability of remaining decays as $e^{-t/\tau_q}$, so the amplitude decays as $e^{-t/2\tau_q}$. The spectral distribution of the level is
\begin{align}
L(E)&=\frac{1}{\pi\hbar}\,\mathrm{Re}\int_0^\infty dt\,e^{i(E-E_n)t/\hbar-t/2\tau_q}\nonumber\\
&=\frac{1}{\pi\hbar}\,\mathrm{Re}\,\frac{1}{1/2\tau_q-i(E-E_n)/\hbar}
=\frac1\pi\frac{\Gamma}{(E-E_n)^2+\Gamma^2},\qquad \Gamma=\frac{\hbar}{2\tau_q}.
\end{align}
Here $\Gamma$ is the half width at half maximum. The factor 2 in it comes from the step between probability and amplitude, and it goes straight into the exponent of the final result.

Each level holds $2eB/h$ electrons per area. Divided by the spacing $\hbar\omega_c$, this is $m/\pi\hbar^2=g_0$, the density of states at zero field. With $\varepsilon=E/\hbar\omega_c$ and $\gamma=\Gamma/\hbar\omega_c$, the density of states relative to $g_0$ is therefore
\begin{equation}
\nu(\varepsilon)=\sum_{n=0}^{\infty}\frac1\pi\frac{\gamma}{(\varepsilon-n-\frac12)^2+\gamma^2}.
\label{sum}
\end{equation}
Extend the sum first to all integers $n$. It then has period 1 in $\varepsilon$, and its Fourier coefficients are integrals over one period of a sum of shifted copies, that is, integrals of a single copy over the whole line:
\begin{equation}
c_s=(-1)^s\int_{-\infty}^{\infty}dx\,\frac1\pi\frac{\gamma\,e^{-2\pi isx}}{x^2+\gamma^2}=(-1)^s e^{-2\pi|s|\gamma}.
\end{equation}
The sign comes from the offset $\tfrac12$ of the levels. For $s>0$ the contour is closed in the lower half plane around $x=-i\gamma$, which gives $-2\pi i\,(\gamma/\pi)\,e^{-2\pi s\gamma}/(-2i\gamma)=e^{-2\pi s\gamma}$. The fictitious levels with $n<0$ must be taken away again. Far above the band edge they vary slowly with $n$, and their sum may be replaced by an integral:
\begin{equation}
\int_{-\infty}^{0}\frac{dx}{\pi}\frac{\gamma}{(\varepsilon-x)^2+\gamma^2}=\frac1\pi\arctan\frac{\gamma}{\varepsilon}.
\end{equation}
Pairing $s$ with $-s$ gives
\begin{equation}
\nu=1-\frac1\pi\arctan\frac\gamma\varepsilon+2\sum_{s=1}^{\infty}(-1)^s e^{-2\pi s\gamma}\cos(2\pi s\varepsilon).
\label{dos}
\end{equation}
The first harmonic is reduced by the Dingle factor
\begin{equation}
D=e^{-2\pi\gamma}=e^{-2\pi\Gamma/\hbar\omega_c}=e^{-\pi/\omega_c\tau_q}.
\end{equation}
An electron that scatters before it has completed its orbit does not contribute to the interference that forms the levels. The orbital period is $2\pi/\omega_c$, and $D$ is the amplitude $e^{-t/2\tau_q}$ left after that time.

A measurement gives the resistivity, so the link between $\nu$ and $\rho_{xx}$ is needed. Let $w(\theta)$ be the rate of deflection by $\theta$ at zero field, symmetric in $\pm\theta$. Then
\begin{equation}
\frac1{\tau_q}=\int d\theta\,w(\theta),\qquad \frac1{\tau_{tr}}=\int d\theta\,w(\theta)(1-\cos\theta).
\end{equation}
A deflection multiplies the mean velocity along the old direction by $\cos\theta$, so the memory of direction fades at the rate $1/\tau_{tr}$. In the field, the golden rule multiplies every rate by the number of final states, hence by $\nu$. With Fermi velocity $v_F$, the velocity correlation is $v_F^2\cos(\omega_ct)\,e^{-\nu t/\tau_{tr}}$, and half its time integral is the diffusion constant
\begin{equation}
\mathcal D=\frac{v_F^2}{2}\,\frac{\nu/\tau_{tr}}{(\nu/\tau_{tr})^2+\omega_c^2}\;\longrightarrow\;\frac{v_F^2\,\nu}{2\omega_c^2\tau_{tr}}\qquad(\omega_c\tau_{tr}\gg1).
\label{diff}
\end{equation}
In this limit the electron circles with radius $v_F/\omega_c$ about a centre that moves only when a collision occurs, so more collisions mean more diffusion. The Einstein relation weights $\mathcal D$ with the density of states $g_0\nu$, which brings in a second factor $\nu$:
\begin{equation}
\sigma_{xx}=e^2\int dE\,(-f')\,g_0\nu\,\mathcal D=\frac{ne^2}{m\omega_c^2\tau_{tr}}\int dE\,(-f')\,\nu^2 .
\end{equation}
Here $f$ is the Fermi function, and $n=g_0E_F=g_0mv_F^2/2$ is the electron density. For $\omega_c\tau_{tr}\gg1$ the Hall conductivity has the magnitude $ne/B$ and is much larger than $\sigma_{xx}$. Inverting the conductivity tensor then gives $\rho_{xx}\simeq\sigma_{xx}B^2/(ne)^2$, and with $m\omega_c=eB$
\begin{equation}
\frac{\rho_{xx}}{\rho_0}=\int dE\,(-f')\,\nu^2,\qquad \rho_0=\frac{m}{ne^2\tau_{tr}} .
\label{rho}
\end{equation}
To first order in $D$, and without the small edge term, $\nu^2=1-4D\cos(2\pi\varepsilon)$. The transport time has moved into the prefactor $\rho_0$, while the quantum time stays in the exponent.

Temperature averages the cosine. Put $E=\mu+k_BTy$, with $\mu$ the chemical potential, and $b=2\pi k_BT/\hbar\omega_c$. Since $-f'\,dE=dy/[4\cosh^2(y/2)]$ is even in $y$, the average is $\cos(2\pi\mu/\hbar\omega_c)$ times
\begin{equation}
J=\int_{-\infty}^{\infty}\frac{e^{iby}\,dy}{4\cosh^2(y/2)} .
\end{equation}
On the line $y+2\pi i$ the integrand is $e^{-2\pi b}$ times its value on the real axis. Between the two lines lies one double pole, at $y=i\pi$. With $y=i\pi+u$ the integrand is $-e^{-\pi b}(1+ibu+\dots)/u^2$, so the residue is $-ib\,e^{-\pi b}$. Hence $(1-e^{-2\pi b})J=2\pi b\,e^{-\pi b}$ and
\begin{equation}
J=\frac{\pi b}{\sinh\pi b}=\frac{X}{\sinh X},\qquad X=\frac{2\pi^2k_BT}{\hbar\omega_c}.
\end{equation}
With $\mu=E_F$ the phase is $2\pi E_F/\hbar\omega_c=2\pi B_F/B$, where $B_F=hn/2e$. The oscillating part of the resistivity is
\begin{equation}
\frac{\Delta\rho_{xx}}{\rho_0}=-A\cos\frac{2\pi B_F}{B},\qquad A=4\,\frac{X}{\sinh X}\,e^{-\pi/\omega_c\tau_q}.
\label{amp}
\end{equation}
Taking the logarithm gives the straight line of the Dingle plot,
\begin{equation}
\ln\!\left[\frac{A\sinh X}{4X}\right]=-\frac{\pi m}{e\tau_q}\,\frac1B .
\label{plot}
\end{equation}
The slope gives $\tau_q$ once the mass is known, and the line should pass through zero at $1/B=0$. For $X\ll1$ the thermal factor tends to 1. For $X\gg1$ it tends to $2Xe^{-X}$, and its exponent has the same $1/B$ dependence as the Dingle factor. Without the thermal correction, temperature is then read as additional scattering.

The derivation used a fixed width, although the scattering rate was said to follow $\nu$. For short-range disorder the mismatch can be worked out in the self-consistent Born approximation. The level shift and width there are proportional to the sum of the broadened propagators. With $z$ the complex energy in units of $\hbar\omega_c$ and $\sum_n1/(z-n-\tfrac12)=-\pi\tan\pi z$, the sum running over all integers, the condition is
\begin{equation}
z=\varepsilon+\gamma\tan\pi z,\qquad \nu=\mathrm{Im}\tan\pi z .
\end{equation}
Set $q=e^{2\pi iz}$ and $q_0=e^{2\pi i\varepsilon-2\pi\gamma}$. Then $\tan\pi z=i(1-q)/(1+q)$, and
\begin{align}
q&=q_0\exp\!\left[\frac{4\pi\gamma q}{1+q}\right]=q_0+4\pi\gamma q_0^2+\dots,\\
\nu&=\mathrm{Re}\,\frac{1-q}{1+q}=\mathrm{Re}\left[1-2q_0+2(1-4\pi\gamma)q_0^2+\dots\right].
\end{align}
The power $q_0^s$ contains harmonic $s$ and no other. The first harmonic of $\nu$ therefore keeps its amplitude $2D$ as long as the series converges, and the oscillating width shows up in the higher harmonics. Midway between levels $z=\varepsilon+i\eta$ with $\eta=\gamma\tanh\pi\eta$, which has a nonzero solution only for $\pi\gamma>1$. At $\gamma=1/\pi$, that is $\omega_c\tau_q=\pi/2$, gaps open. Before the gaps open the series converges geometrically: its nearest singularity, where $dq_0/dq=0$, lies at $q+1/q+2=4\pi\gamma$, and with $q=e^{-a}$ one finds $\ln(q_0e^{2\pi\gamma})=\sinh a-a>0$ there, outside the circle $|q_0|=e^{-2\pi\gamma}$. Once gaps are open, $a$ and $\sinh a-a$ are imaginary, and the singularities, which are the edges of the broadened levels, lie on the circle. They are of square-root type, so the terms fall as $s^{-3/2}$, the series still converges, and the first harmonic of $\nu$ remains $2D$; the higher harmonics are then no longer small. In the resistivity, the product of the first two harmonics in $\nu^2$ changes $A$ by the factor $1+D^2(1-4\pi\gamma)$ at next order. This favours evaluating the first harmonic at moderate fields over reading peak heights, which contain the higher harmonics too.

As an example take an electron gas in InP at a heterojunction, with rough values $m=0.08\,m_e$, density $10^{12}$ cm$^{-2}$ and mobility 40\,000 cm$^2$/Vs at 1.5 K. The mobility gives $\tau_{tr}=1.82$ ps. The quantum time is chosen as $\tau_q=0.25$ ps, so $\tau_{tr}/\tau_q=7.3$ and the mean of $1-\cos\theta$ per collision is 0.14: on average a collision leaves 86\% of the velocity along the old direction. Further, $E_F=29.9$ meV, $\Gamma=1.32$ meV and $B_F=20.7$ T. The width that the mobility would suggest, $\hbar/2\tau_{tr}$, is only 0.18 meV. In the short-range theory gaps would open at 2.9 T, so the plot is made between 1.2 and 2.0 T, where $\omega_c\tau_q$ runs from 0.66 to 1.10 and $\omega_c\tau_{tr}$ from 4.8 to 8.0.

The resistivity follows from (\ref{rho}), with the levels of (\ref{sum}) summed explicitly and the thermal integral done by quadrature. At each chosen $1/B$ the amplitude is found by projecting the trace on $e^{-2\pi iB_F/B}$ over two periods, with the weight $1+\cos(\pi B_Fu)$, where $u$ is the distance in $1/B$ from the chosen point. This weight rejects a constant background and a second harmonic of constant amplitude. Four of the seven points are
\begin{equation}
\begin{array}{cccc}
B\ (\mathrm T) & A & X/\sinh X & \ln[A\sinh X/(4X)]\\
2.000 & 0.2002 & 0.881 & -2.868\\
1.636 & 0.1005 & 0.830 & -3.498\\
1.385 & 0.0494 & 0.773 & -4.136\\
1.200 & 0.0242 & 0.714 & -4.771
\end{array}
\end{equation}
The first row reads $\ln[0.2002/(4\times0.881)]=\ln0.0568=-2.868$. The two end points give the slope $(-4.771+2.868)/(0.8333-0.5000)=-5.71$ T, and so does a least-squares line through all seven. From (\ref{plot}), $e\tau_q/m=\pi/(5.71\ \mathrm T)=0.550$ m$^2$/Vs, a quantum mobility of 5500 cm$^2$/Vs. Since both mobilities contain the same mass, $\tau_q=1.82\ \mathrm{ps}\times5500/40\,000=0.25$ ps, which is the input.

The fitted line meets the axis at $-0.010$ instead of zero, so the prefactor is 3.96 instead of 4. Two small effects of opposite sign account for most of this. The edge term in (\ref{dos}) lowers the mean of $\nu$, and with it the cross term in $\nu^2$, by $\Gamma/\pi E_F=1.4\%$. The exponential envelope, averaged over the projection window, raises the amplitude by about 0.6\%.

Leaving out the thermal correction gives $\tau_q=0.225$ ps, 10\% too short. Between 2.0 and 1.2 T the thermal factor falls from 0.881 to 0.714, which adds $\ln(0.881/0.714)/0.333=0.63$ T to the magnitude of the slope.

Other neglected effects can be sized with the same mass, temperature and field window. With the self-consistent $\nu$ in (\ref{rho}) the plot gives 0.252 ps. Since that theory assumes short-range disorder and this example does not, the number measures the size of the effect and is not a correction to apply. If the density is held fixed, the chemical potential oscillates; solving for it with the first three harmonics of (\ref{dos}) gives 0.250 ps. For finite $\omega_c\tau_{tr}$, (\ref{diff}) makes $\sigma_{xx}\propto\nu^2/(\nu^2+\omega_c^2\tau_{tr}^2)$, and its relative oscillation is smaller by the factor $\omega_c^2\tau_{tr}^2/(1+\omega_c^2\tau_{tr}^2)$. If the resistivity carried this factor in full, the plot would give 0.247 ps. The Hall conductivity changes as well, however. With $w=\omega_c\tau_{tr}$ and in units of $1/\rho_0$, the sine part of the velocity correlation gives $\nu w/(\nu^2+w^2)$, and the St\v{r}eda term $e\,\partial n/\partial B$ at fixed $\mu$ adds $-(\nu-1)/w$. For $\nu=1+\delta$ the first-order changes are $2w^2\delta/(1+w^2)^2$ in $\sigma_{xx}$ and $-(1+3w^2)\delta/[w(1+w^2)^2]$ in the Hall conductivity, and inverting the tensor gives $\rho_{xx}/\rho_0=1+2\delta$ whatever $w$. The correction cancels to first order in $D$, and the plot again gives 0.250 ps.

Uneven density has a larger effect. Let the density vary over the sample with a Gaussian distribution of standard deviation $\delta n$, and average the resistivity over it, which ignores the detailed path of the current. The spread of $B_F$ is $\delta B=B_F\,\delta n/n$, and the average of the cosine brings in the factor
\begin{equation}
\left\langle\cos\frac{2\pi(B_F+x)}{B}\right\rangle=e^{-2\pi^2\delta B^2/B^2}\cos\frac{2\pi B_F}{B}.
\label{inh}
\end{equation}
For a spread of 1\%, $\delta B=0.207$ T, and the factor is 0.81 at 2.0 T and 0.56 at 1.2 T. A straight-line fit now gives 0.209 ps, 16\% below the value for uniform density. The exponent is quadratic in $1/B$, but over this window it departs from its chord by at most $2\pi^2\delta B^2(0.333/2)^2=0.02$, against a total drop of more than 2. The plot still looks straight. The intercept reveals the fault, because the prefactor has risen from 3.96 to 5.70. A smooth static potential whose local level shifts have a Gaussian distribution acts in the same way, with $\delta B/B$ replaced by the spread of the shift divided by $\hbar\omega_c$. Its broadening is Gaussian and has no scattering time of the kind defined here.

In this example the mass is a rough value for InP, while the mobility and $\tau_q$ are assumptions and will differ from one real structure to another. A lower mobility would weaken the condition $\omega_c\tau_{tr}\gg1$. With a rough gap $E_g$ of 1.4 eV, the two-band relation $\hbar^2k^2/2m=E(1+E/E_g)$ gives, for the motion in the plane alone, a cyclotron mass $m(1+2E_F/E_g)$, about 4\% above the band-edge value. The kinetic energy of the confined motion across the interface raises the mass further. The time deduced from given amplitudes rises slightly more than in proportion to the mass, because the thermal correction contains the mass too. With a rough $g$ factor of 1.2, spin splitting multiplies $A$ by $\cos(\pi gm/2m_e)=0.99$ at every field; it moves the intercept and leaves the slope alone. A triangular well with the mean field $en/2\epsilon$ and a relative permittivity of roughly 12 puts the second subband about 50 meV above the first, beyond $E_F$. For a small depletion charge this overestimates the separation, because the electrons screen the field with distance from the interface and the second subband reaches further out. A self-consistent solution with a hard wall gives about 25 to 35 meV for depletion charges of $10^{10}$ to $10^{11}$ cm$^{-2}$, but 60 meV or more at $5\times10^{11}$ cm$^{-2}$. At this density it may lie close to $E_F$ or even be occupied, depending on the depletion charge. A single occupied subband is therefore an assumption of the example. In a real sample a second oscillation frequency would speak against it. Among the neglected effects whose influence on the fitted time was calculated here, a density spread of 1\% has the largest. A slope may therefore be read as an estimate of the scattering time when only one subband is occupied, the mass and electron temperature are known, spin splitting is negligible, the fields lie below the opening of gaps with $\omega_c\tau_{tr}\gg1$, and the prefactor comes out near 4. The last test does not exclude every uneven density. A Gaussian spread of 0.5\% shortens the fitted time by 5\% and raises the prefactor by only about 10\%. A Lorentzian distribution of half width $\delta B$ gives the factor $e^{-2\pi\delta B/B}$, which is linear in $1/B$ in the plot and leaves the intercept alone; a half width of 0.5\% shortens the time by 10\%. A larger spin splitting lowers the prefactor and can hide the rise caused by an uneven density. If the other conditions hold, a prefactor well above 4 points to inhomogeneity, and the fitted time is then too short.
